# Binomial leaps for first-order decay, and why Poisson leaps overshoot

## Definitions and conventions

Let $N(t)$ be the number of units that have not yet decayed at time $t$. The initial number $N_0$ is fixed, and no unit is created. A unit that is still present decays during a short interval $h$ with probability $kh+o(h)$, where $o(h)$ denotes terms that vanish faster than $h$. The rate constant $k$ is the same for all units, and the units decay independently of one another and of their age.

A leap advances the time by a finite step $\Delta t$ and draws the number of removals at random. I write

$$a=k\,\Delta t,\qquad r=1-a,\qquad q=e^{-a},\qquad p=1-e^{-a}.$$

A scheme is called exact here if the populations at the grid times have the same joint probability law as the continuous-time process. One run remains random, and it need not resemble another.

The running example is the passivation of electrically active traps at a SiO$_2$/SiC interface during an anneal in nitric oxide. A trap density of $10^{12}$ cm$^{-2}$ on a patch 100 nm by 100 nm gives

$$N_0=10^{12}\,\mathrm{cm^{-2}}\times(10^{-5}\,\mathrm{cm})^2=100 .$$

The rate is $k=1$ h$^{-1}$ and the anneal lasts 2 h at 1448 K. These are rough model inputs; the rate in particular is chosen for illustration and is not a measured value, so the trap numbers below are not predictions for a real anneal.

## The naive scheme: freeze the total rate

With $N$ units present, the total removal rate is $kN$. The simplest leap holds this rate fixed throughout the step. Divide the step into $M$ slices, each containing an event with probability $\mu/M$, where $\mu=kN\Delta t=aN$. The probability of $j$ events is

$$\binom{M}{j}\left(\frac{\mu}{M}\right)^j\left(1-\frac{\mu}{M}\right)^{M-j}
=\frac{M(M-1)\cdots(M-j+1)}{M^j}\,\frac{\mu^j}{j!}\left(1-\frac{\mu}{M}\right)^{M-j}.$$

As $M\to\infty$ at fixed $j$, the first fraction tends to 1 and the last factor to $e^{-\mu}$. The number of removals $K$ is therefore Poisson distributed:

$$P(K=j)=e^{-\mu}\frac{\mu^j}{j!},\qquad N_{\rm next}=N-K .$$

Its mean is $\sum_j jP(K=j)=\mu$, because the factor $j$ cancels one factor of $j!$. In the same way $E[K(K-1)]=\mu^2$, so the variance is $\mu^2+\mu-\mu^2=\mu$.

The number of slices has no upper limit, so neither has $K$. Freezing the rate amounts to replacing each decayed unit at once, so that the replacement can decay too. The bookkeeping nevertheless subtracts every event from the original $N$ units.

## First fault: negative populations

For any $N\ge1$ and $\Delta t>0$,

$$P(K>N)\ \ge\ P(K=N+1)=e^{-aN}\frac{(aN)^{N+1}}{(N+1)!}>0 .$$

A negative population is thus possible at every step size. For a single unit the full probability is

$$P(K>1)=1-P(K=0)-P(K=1)=1-e^{-a}(1+a).$$

With a half-hour step, $a=0.5$, this is $1-0.60653\times1.5=0.090$.

When $a$ is well below 1, large populations are better protected. An overshoot requires $K$ to exceed its mean $aN$ by more than $(1-a)N$, while its standard deviation is $\sqrt{aN}$. For $a<1$ the distance to the boundary, in standard deviations, is

$$\frac{(1-a)N}{\sqrt{aN}}=(1-a)\sqrt{\frac Na}.$$

At $a=0.5$ this is about 7 for $N=100$ but 1.6 for $N=5$. The corresponding one-step probabilities of a negative result are $1.6\times10^{-10}$ and 0.042. At this step size the danger grows as the population runs out.

### Does a smaller step remove the fault?

Follow a run until nothing is left, with $N_0$ fixed and $a\to0$. Draws with $K=0$ leave the population unchanged, so what matters is the overshoot probability given that something is removed. For the last unit it is

$$\frac{P(K>1)}{P(K\ge1)}=\frac{1-e^{-a}(1+a)}{1-e^{-a}}
=\frac{a^2/2+O(a^3)}{a+O(a^2)}=\frac a2+O(a^2).$$

For $N\ge2$, the numerator is of order $a^{N+1}$ and the denominator of order $a$, so the ratio is of order $a^N$, at most $a^2$. The chance of skipping the state $N=1$, for example by two removals from $N=2$, is of order $a$; it changes the leading $a/2$ by a term of order $a^2$. Hence

$$P(\text{negative before extinction})=\frac a2+O(a^2).$$

Solving the Poisson chain from $N_0=100$ gives 0.00501 at $a=0.01$ and 0.02014 at $a=0.04$, against 0.005 and 0.020 from the leading term. At $a=0.5$ it gives 0.279, against 0.25. For runs followed to extinction, refining a small step makes the fault rarer in proportion to the step, while the number of steps grows in inverse proportion. Over a fixed time the probability falls much faster at coarse steps, as the table for 2 h below shows. At very small steps it is again proportional to $a$: it tends to $a/2$ times the probability that all units are gone by the final time, here $(1-e^{-2})^{100}=4.8\times10^{-7}$, and it is $2.5\times10^{-10}$ at $a=0.001$.

## Second fault: the wrong moments

Suppose that negative values are so rare that they can be neglected. Given $N_n$ units after $n$ steps, the next population has conditional mean $N_n-aN_n=rN_n$ and conditional variance $aN_n$. For the mean $m_n$ and variance $V_n$ this gives

$$m_{n+1}=r\,m_n,\qquad V_{n+1}=r^2V_n+a\,m_n .$$

The second relation adds the variance of the conditional mean to the mean of the conditional variance. Since $V_0=0$ and $m_j=N_0r^j$,

$$V_n=aN_0\sum_{j=0}^{n-1}r^{2(n-1-j)}r^j
=aN_0r^{n-1}\sum_{j=0}^{n-1}r^{n-1-j}.$$

For $0<a<1$ the last sum is $(1-r^n)/(1-r)$, and $1-r=a$. Therefore

$$m_n=N_0r^n,\qquad V_n=N_0r^{n-1}(1-r^n).$$

For $a=0.1$ and ten steps from 100 units, these formulas give a mean of 34.868 and a variance of 25.234, as does the explicit Poisson chain.

The correct mean is $N_0e^{-kt}$, as derived below. To see the bias at fixed $t=n\Delta t$, expand the logarithm:

$$(1-a)^n=\exp[n\ln(1-a)]=\exp\left[-kt-\tfrac12kt\,a+O(a^2)\right].$$

To leading order the mean is too low by the fraction $kt\,a/2$ of the correct mean. For $kt=2$ and $a=0.1$ this estimate is 10%. The computed means are 12.158 and 13.534, a deficit of 10.2%. In this case the chance of a negative value within 2 h is only $1.1\times10^{-6}$, so a set of many thousand runs may well show no negative count, although its average is noticeably too low.

## Three partial repairs

**Clamping.** Negative results can be replaced by zero. The conditional mean then becomes

$$E[\max(N-K,0)]=rN+E[\max(K-N,0)],$$

which exceeds $rN$ by the average overshoot. This does not restore the correct mean $qN$ in general. At $a=0.5$ the clamped mean after four steps is 6.271, hardly different from $100\times0.5^4=6.250$, and less than half the correct 13.534.

**Correcting the Poisson mean.** If $K$ is drawn with mean $Np$ instead of $Na$, the one-step mean is $N(1-p)=Nq$, as it should be. The count is still unbounded. For $N=1$ and $a=0.5$, where $p=0.39347$, the probability of a negative result is $1-e^{-p}(1+p)=0.060$. The wrong mean and the missing upper bound are separate faults.

**Bounding the count but keeping $a$.** One can give each of the $N$ units a removal probability $a$. The number removed is then binomial and cannot exceed $N$. This requires $a\le1$, and the mean after $n$ steps is again $N_0(1-a)^n$. In the half-hour example it is 6.250. This repair cures the negative values and leaves the bias.

A sound leap must do both: allow each existing unit at most one decay, and use the probability that belongs to a finite step.

## The probability for a finite step

Let $S(t)$ be the probability that one unit survives to time $t$. To survive to $t+h$ it must survive to $t$ and then through $h$:

$$S(t+h)=S(t)[1-kh+o(h)].$$

Subtract $S(t)$, divide by $h$ and let $h\to0$:

$$\frac{dS}{dt}=-kS,\qquad S(0)=1,\qquad S(t)=e^{-kt}.$$

A unit present at $t$ survives the next step with probability

$$\frac{S(t+\Delta t)}{S(t)}=e^{-k\Delta t}=q,$$

whatever its age. Its removal probability is $p=1-e^{-a}=a-a^2/2+\cdots$. The linear choice $p=a$ omits the fact that a unit which decayed early in the step cannot decay again later in it.

Given $N$ units, the step is a set of $N$ independent trials. A particular set of $m$ survivors has probability $q^m(1-q)^{N-m}$, and there are $\binom Nm$ such sets. Hence

$$P(N_{\rm next}=m\mid N)=\binom Nm q^m(1-q)^{N-m},\qquad 0\le m\le N .$$

The algorithm is short:

1. Set $N=N_0$.
2. For the next step, calculate $p=1-e^{-k\Delta t}$.
3. Draw $R$ from the binomial distribution with $N$ trials and probability $p$.
4. Replace $N$ by $N-R$, store it, and return to item 2 until the final time.

## Why the step length drops out

For one unit, let $X$ be 1 if it survives a step and 0 otherwise. Then $E[z^X]=1-q+qz$, and for $N$ independent units the average of $z^{N_{\rm next}}$ is $(1-q+qz)^N$. Apply two steps with survival probabilities $q_1$ and $q_2$. Averaging over the second step first, and then over the intermediate population $N_1$, gives

$$E\left[(1-q_2+q_2z)^{N_1}\right]
=\left[1-q_1+q_1(1-q_2+q_2z)\right]^{N_0}
=(1-q_1q_2+q_1q_2z)^{N_0}.$$

This is one binomial leap with survival probability $q_1q_2=e^{-k(\Delta t_1+\Delta t_2)}$. Subdivision therefore changes nothing, even for unequal steps. With the linear probability, two half steps would give $(1-a/2)^2=1-a+a^2/4$, which differs from $1-a$.

The same law follows from the master equation for $P_n(t)$, the probability of having $n$ units:

$$\frac{dP_n}{dt}=k(n+1)P_{n+1}-knP_n .$$

The first term is the gain from $n+1$, the second the loss from $n$. Define $G(z,t)=\sum_nP_nz^n$. Multiplying by $z^n$ and summing turns the gain into $k\,\partial G/\partial z$ and the loss into $kz\,\partial G/\partial z$, so that

$$\frac{\partial G}{\partial t}=k(1-z)\frac{\partial G}{\partial z}.$$

Try $G=[1+(z-1)S]^{N_0}$ with $S=e^{-kt}$. Its derivatives are

$$\frac{\partial G}{\partial t}=-kS(z-1)N_0[1+(z-1)S]^{N_0-1},\qquad
\frac{\partial G}{\partial z}=SN_0[1+(z-1)S]^{N_0-1}.$$

They satisfy the equation, and $G(z,0)=z^{N_0}$ is the correct initial condition. The master equation is a finite linear system with a unique solution, so this is the solution.

The future depends on the past through the present $N$ alone, because all survivors have the same memoryless future. The joint probability of a sequence of populations is thus a product of one-step probabilities, each of which the leap reproduces. As a test, populations at 1.2 h and 2.0 h were reached by leaps of 0.3, 0.9 and 0.8 h. Their joint probabilities differed from those of the master equation, solved by matrix exponentials, by at most $4.3\times10^{-17}$.

## Mean, spread and correlation

One unit contributes mean $S$ and variance $S-S^2$ to the population, since $X^2=X$. Independent contributions add:

$$E[N(t)]=N_0e^{-kt},\qquad \mathrm{Var}[N(t)]=N_0e^{-kt}(1-e^{-kt}).$$

For $s<t$, the conditional mean of $N(t)$ is $e^{-k(t-s)}N(s)$, and therefore

$$\mathrm{Cov}[N(s),N(t)]=e^{-k(t-s)}\,\mathrm{Var}[N(s)]
=N_0e^{-kt}(1-e^{-ks}).$$

At the end of the anneal $e^{-2}=0.13534$. The mean is 13.5 traps and the standard deviation is $\sqrt{100\times0.13534\times0.86466}=3.42$ traps, or 25% of the mean. The covariance between 1.2 h and 2.0 h is 9.46 traps$^2$. In density, the mean is $1.35\times10^{11}$ cm$^{-2}$.

One path with half-hour steps reads 100, 63, 39, 22, 15. Its last value lies $(15-13.53)/3.42=0.43$ standard deviations above the mean.

The clamped Poisson leap gives the following results at 2 h. The binomial leap gives mean 13.534 and standard deviation 3.421 in every row.

| $\Delta t$ (h) | Poisson mean | Poisson std | P(ever negative) |
|---|---|---|---|
| 0.10 | 12.158 | 3.445 | $1.1\times10^{-6}$ |
| 0.25 | 10.011 | 3.465 | $1.4\times10^{-4}$ |
| 0.50 | 6.271 | 3.379 | 0.014 |
| 1.00 | 0.513 | 1.248 | 0.66 |
| 2.00 | 0.000 | 0.000 | 1.000 |

At 0.5 h the spread is nearly right although the mean is less than half the correct value, so the spread alone is a poor check. At 1 h, $a=1$, and the first Poisson draw has mean 100, the whole population. Eight such first steps, before clamping, left $-1,-5,-6,6,-8,5,16$ and $-10$ traps. At 2 h the mean removal is 200 from a population of 100; the last row is rounded.

## When a Poisson draw is adequate

Let $N\to\infty$ and $p\to0$ with $\mu=Np$ fixed. The binomial probability of $j$ removals is then the slice expression above with $M$ replaced by $N$, and it tends to the Poisson law. Many units, each unlikely to decay in the step, make the upper bound unimportant. At finite $p$ the binomial variance $Np(1-p)$ remains smaller than the Poisson variance $Np$ by the factor $1-p$. For a half-hour step this factor is 0.607, however large $N$ is. The limit concerns a single step with $Np$ held fixed. At fixed $a$, a large population does not excuse the naive mean $Na$: the accumulated bias grows as $N_0$ and the spread only as $\sqrt{N_0}$. For $a=0.01$ and $kt=2$ the mean is too low by 0.04, 0.4 and 4 standard deviations for $N_0=10^2$, $10^4$ and $10^6$.

## What the leap leaves out

The grid populations do not tell when decays occurred within a step. If those times are needed, each removed unit can be given an independent time $u$ after the start of the step, drawn from

$$P(T\le u\mid T\le\Delta t)=\frac{1-e^{-ku}}{1-e^{-k\Delta t}},\qquad 0\le u\le\Delta t .$$

If $k$ varies with time in a prescribed way, as during a temperature ramp, then $dS/dt=-k(t)S$, and $k\Delta t$ is replaced by the integral of $k(t)$ over the step. The scheme remains exact. It does not remain so, in this form, if units are created or if a unit's rate depends on how many others remain.

For a real SiC interface, an anneal of hours near 1450 K is a reasonable rough setting, but one rate shared by all traps is an idealization. The following estimates use assumed parameters and change one thing at a time. A normal distribution of barriers with standard deviation 0.10 eV, with the median rate fixed, raises the mean from 13.5 to 19.5 traps, or by 44%; this is the largest change among the cases considered. Slow traps then accumulate among the survivors, and a leap with one constant $k$ is no longer valid. Separate binomial draws for classes of equal rate restore it. Reopening of passivated traps at 0.05 h$^{-1}$ gives 16.4 traps. A furnace 5 K too hot, with a 3.0 eV barrier, multiplies the rate by 1.086 and gives 11.4 traps. That barrier and $k=1$ h$^{-1}$ imply a prefactor of only about $8\times10^{6}$ s$^{-1}$; a vibrational prefactor of $10^{13}$ s$^{-1}$ would require 4.8 eV, and would give a factor 1.14 and 10.2 traps.

Poisson scatter of the initial count between patches leaves the mean unchanged and raises the final standard deviation from 3.42 to 3.68 traps. Gas diffusion through an oxide of thickness $L=50$ nm, with an assumed diffusivity $D=10^{-9}$ cm$^2$/s, has a transit time of order $L^2/(2D)\approx0.01$ s, which is negligible beside 2 h. The time needed to supply all the gas that reacts at the interface can be much longer; it also depends on the solubility of the gas in the oxide and on the amount consumed, and is not estimated here. The inverse square root of the trap density, listed below as the mean trap spacing, is 10 nm. For traps placed at random, the mean distance to the nearest neighbour is half of this, 5 nm. That is still large compared with a chemical bond, which makes independence plausible without proving it, since real traps may cluster.

The binomial leap thus removes the time-step error from the stated model, while the errors of the model itself remain. The numerical output below lists the main computed values.

## Computed results

```
ROUGH MODEL INPUTS
trap density: 1.0e+12 cm^-2; patch side: 100 nm
initial traps N0: 100; rate k: 1.00 1/h
anneal time: 2.0 h; temperature: 1448 K
EXACT LAW AT END OF ANNEAL
survival probability: 0.13534
mean: 13.534 traps; std: 3.421 traps
mean remaining density: 1.353e+11 cm^-2
covariance at 1.2 h and 2.0 h: 9.457 traps^2
largest joint-probability difference: 4.3e-17
HALF-HOUR STEP
k dt: 0.500; removal probability p: 0.39347
survival probability per step q: 0.60653
one binomial path, traps at 0, 0.5, 1, 1.5, 2 h: [100, 63, 39, 22, 15]
binomial with p = k dt, mean at end: 6.250 traps
Poisson chance of negative in one step from N=1: 9.020e-02
Poisson chance of negative in one step from N=5: 4.202e-02
Poisson chance of negative in one step from N=20: 1.588e-03
Poisson chance of negative in one step from N=100: 1.570e-10
same from N=1 with Poisson mean Np: 0.05981
STEP COMPARISON AT END (Poisson clamped at zero)
dt/h | binomial mean, std | Poisson mean, std | P(ever negative)
0.10 | 13.534, 3.421 | 12.158, 3.445 | 1.094e-06
0.25 | 13.534, 3.421 | 10.011, 3.465 | 1.361e-04
0.50 | 13.534, 3.421 | 6.271, 3.379 | 1.399e-02
1.00 | 13.534, 3.421 | 0.513, 1.248 | 6.616e-01
2.00 | 13.534, 3.421 | 0.000, 0.000 | 1.000e+00
eight Poisson populations after one 1 h step: [-1, -5, -6, 6, -8, 5, 16, -10]
POISSON MOMENT CHECK
k dt=0.1, 10 steps: mean 34.868 traps, variance 25.234 traps^2
POISSON RUN TO EXTINCTION
k dt=0.01: P(ever negative)=0.00501; k dt/2=0.00500
k dt=0.04: P(ever negative)=0.02014; k dt/2=0.02000
k dt=0.50: P(ever negative)=0.27865; k dt/2=0.25000
NEGLECTED EFFECTS, ASSUMED ROUND PARAMETERS
thermal energy: 0.1248 eV; barrier: 3.0 eV
barrier std 0.10 eV, fixed median rate: mean 19.53 traps
furnace hotter by 5 K: rate factor 1.0863, mean 11.39 traps
reopening rate 0.05 1/h: mean 16.42 traps
Poisson scatter of initial count: final std 3.679 traps
oxide: 50 nm; gas diffusivity: 1.0e-09 cm^2/s
gas diffusion delay: 0.0125 s
mean trap spacing: 10.0 nm
```
